# Why the barrier mass does not change the zone-centre bound-state count: verification in Python

```python
# Result under test: a symmetric BenDaniel-Duke well with abrupt interfaces
# and infinitely thick barriers has, at zero in-plane wavevector,
# N = ceil(L*sqrt(2*mw*V0)/pi) bound states (atomic units),
# whatever the barrier mass mb.
# L: well width, V0: depth, mw: well mass, mb: barrier mass.
# theta = L*sqrt(2*mw*V0)/2; u = k*L/2 with k the wavenumber in the well.
# Function arguments are in nm, eV and electron masses.
# Independent road: eigenvalues of the operator -1/2 d/dz (1/m) d/dz + V on
# a grid in flux-conserving form, with no interface condition put in by hand.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq

BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]


def wavenumber(mass, energy):
    """sqrt(2*m*E) in 1/nm."""
    return np.sqrt(2 * mass * energy / HARTREE) / BOHR


def count_rule(width, depth, mw):
    return int(np.ceil(width * wavenumber(mw, depth) / np.pi))


def phase_root(n, theta, mass_ratio):
    """Root u of level n; mass_ratio = mw/mb."""
    def mismatch(u):
        s = np.sqrt(max(theta**2 - u**2, 0.0))
        return u - (n - 1) * np.pi / 2 - np.arctan2(np.sqrt(mass_ratio) * s, u)
    low, high = (n - 1) * np.pi / 2, min(n * np.pi / 2, theta)
    return brentq(mismatch, low, high, xtol=1e-16, rtol=1e-15)


def phase_level(n, width, depth, mw, mb):
    theta = width * wavenumber(mw, depth) / 2
    return depth * (phase_root(n, theta, mw / mb) / theta) ** 2


def grid_levels(layers, cell, ceiling, flat_ends=False):
    """Eigenvalues (eV) below ceiling; layers hold (width, mass, potential).
    Outer walls: zero function, or zero slope if flat_ends."""
    cells = [max(1, int(round(w / cell))) for w, _, _ in layers]
    mass = np.repeat([m for _, m, _ in layers], cells)
    pot = np.repeat([v for _, _, v in layers], cells)
    hop = HARTREE / (2 * mass * (cell / BOHR) ** 2)
    diag = hop[:-1] + hop[1:] + (pot[:-1] + pot[1:]) / 2
    off = -hop[1:-1]
    if flat_ends:
        diag = np.concatenate(([2 * hop[0] + pot[0]], diag,
                               [2 * hop[-1] + pot[-1]]))
        off = -hop.copy()
        off[0] *= np.sqrt(2)
        off[-1] *= np.sqrt(2)
    return eigvalsh_tridiagonal(diag, off, select="v",
                                select_range=(-1.0, ceiling))


def grid_well(width, depth, mw, mb, cells=100, barrier=300.0):
    layers = [(barrier, mb, depth), (width, mw, 0.0), (barrier, mb, depth)]
    return grid_levels(layers, width / cells, depth)


# Worked example: rough values in the regime of GaAs between AlGaAs
L, V0, mw, mb = 12.0, 0.24, 0.067, 0.092
k0 = wavenumber(mw, V0)
theta = L * k0 / 2
N = count_rule(L, V0, mw)
spacing = np.pi / k0
print(f"Width {L:.1f} nm, depth {V0:.3f} eV")
print(f"Well mass {mw:.3f}, barrier mass {mb:.3f} (electron masses)")
print(f"k at E=V0: {k0:.4f} 1/nm; theta {theta:.4f}")
print(f"L*k0/pi {L * k0 / np.pi:.4f}; bound states {N}")
print(f"Threshold spacing {spacing:.3f} nm = {10 * spacing:.2f} angstrom")
print("Threshold widths (nm):", *[f"{j * spacing:.2f}" for j in (1, 2, 3)])
depth_last = V0 * ((N - 1) / (L * k0 / np.pi)) ** 2
depth_next = V0 * (N / (L * k0 / np.pi)) ** 2
print(f"Depth range giving {N} states: {depth_last:.4f} to {depth_next:.4f} eV")
for factor, expected in ((0.97, N - 1), (1.03, N)):
    assert len(grid_well(L, factor * depth_last, mw, mb)) == expected
for factor, expected in ((0.97, N), (1.03, N + 1)):
    assert len(grid_well(L, factor * depth_next, mw, mb)) == expected

# Levels: phase equation against two grids
exact = np.array([phase_level(n, L, V0, mw, mb) for n in range(1, N + 1)])
coarse = grid_well(L, V0, mw, mb, 120, 60.0)
fine = grid_well(L, V0, mw, mb, 240, 60.0)
assert len(coarse) == len(fine) == N
assert np.max(abs(fine - exact)) < 5e-5
assert np.max(abs(fine - exact)) < 0.35 * np.max(abs(coarse - exact))
for n, energy in enumerate(exact, 1):
    u = phase_root(n, theta, mw / mb)
    decay = wavenumber(mb, V0 - energy)
    print(f"n={n}: u {u:.4f}, E {energy:.4f} eV, "
          f"binding {V0 - energy:.4f} eV, kappa {decay:.3f} 1/nm")
print(f"Grid halving shift, max {np.max(abs(fine - coarse)):.1e} eV")
print(f"Fine grid minus phase equation, max {np.max(abs(fine - exact)):.1e} eV")

# Barrier mass varied: count fixed, levels fall
print("Barrier mass; grid count; levels (eV)")
previous = None
for trial in (0.03, 0.067, 0.092, 0.2, 1.0):
    numeric = grid_well(L, V0, mw, trial, 240, 60.0)
    levels = np.array([phase_level(n, L, V0, mw, trial)
                       for n in range(1, N + 1)])
    assert len(numeric) == N and np.max(abs(numeric - levels)) < 5e-5
    assert previous is None or np.all(numeric < previous)
    previous = numeric
    print(f"{trial:.3f}; {len(numeric)};", *[f"{e:.4f}" for e in levels])

# Width, depth and well mass do change the count
for label, w, d, m in (("width 9 nm", 9.0, V0, mw),
                       ("depth 0.15 eV", L, 0.15, mw),
                       ("well mass 0.04", L, V0, 0.04)):
    counts = [len(grid_well(w, d, m, b)) for b in (0.03, 0.092, 1.0)]
    assert set(counts) == {count_rule(w, d, m)} and counts[0] != N
    print(f"Only {label} changed: grid count {counts[0]}")

# Both sides of each threshold width, for light and heavy barriers
for j in (1, 2, 3):
    for trial in (0.03, 0.092, 0.5):
        assert len(grid_well(0.97 * j * spacing, V0, mw, trial)) == j
        assert len(grid_well(1.03 * j * spacing, V0, mw, trial)) == j + 1

# Random wells, kept away from thresholds where the finite box would matter
rng = np.random.default_rng(7)
random_cases = 25
for case in range(random_cases):
    strength = case % 5 + rng.uniform(0.15, 0.85)
    depth = rng.uniform(0.1, 0.6)
    m_in, m_out = rng.uniform(0.04, 0.4, 2)
    width = strength * np.pi / wavenumber(m_in, depth)
    found = len(grid_well(width, depth, m_in, m_out,
                          max(20, int(60 * strength))))
    assert found == count_rule(width, depth, m_in)
print(f"Random wells matching the count rule: {random_cases}")

# At a threshold width a state with flat tails sits at E=V0 for every mb
worst = 0.0
for j in (1, 2, 3):
    for trial in (0.03, 0.092, 0.5):
        width = j * spacing
        layers = [(20.0, trial, V0), (width, mw, 0.0), (20.0, trial, V0)]
        found = grid_levels(layers, width / 400, V0 + 0.05, flat_ends=True)
        worst = max(worst, np.min(abs(found - V0)))
assert worst < 2e-5
print(f"Flat-tail state: max distance from V0 {worst:.1e} eV")

# Weak binding: V0-E approaches V0*delta^2*mb/mw just above threshold
delta = 3e-4
for n in (1, 2, 3):
    for trial in (0.03, 0.092, 0.2):
        strength = (n - 1) * np.pi / 2 + delta
        u = phase_root(n, strength, mw / trial)
        binding = 1 - (u / strength) ** 2
        assert abs(binding / (delta**2 * trial / mw) - 1) < 0.02

# In-plane motion: T is the in-plane kinetic energy with the well mass.
# Both masses are held constant here; a well mass that grows with energy
# keeps the top state bound even at 1.2 times the critical energy.
critical = (V0 - depth_last) / (1 - mw / mb)


def in_plane_count(kinetic, barrier_mass):
    top = V0 + kinetic * mw / barrier_mass
    layers = [(300.0, barrier_mass, top), (L, mw, kinetic),
              (300.0, barrier_mass, top)]
    return len(grid_levels(layers, L / 100, top))


assert in_plane_count(0.8 * critical, mb) == N
assert in_plane_count(1.2 * critical, mb) == N - 1
assert in_plane_count(1.2 * critical, mw) == N
print(f"In-plane energy that removes the top state (constant masses): {critical:.3f} eV")
print(f"Count at 1.2 times that energy: {in_plane_count(1.2 * critical, mb)}; "
      f"with mb=mw: {in_plane_count(1.2 * critical, mw)}")

# Neglected: nonparabolicity, well mass mw*(1+E/gap), barrier mass held
gap = 1.4


def heavier(energy):
    return mw * (1 + energy / gap)


bent = np.array([brentq(lambda e: e - phase_level(n, L, V0, heavier(e), mb),
                        1e-6, V0) for n in range(1, N + 1)])
for n, energy in enumerate(bent):
    check = grid_well(L, V0, heavier(energy), mb, 240, 60.0)[n]
    assert abs(check - energy) < 5e-5
count_bent = len(grid_well(L, V0, heavier(V0), mb))
assert count_bent == count_rule(L, V0, heavier(V0))
print(f"Nonparabolic, gap {gap:.1f} eV: mass at V0 {heavier(V0):.4f}")
print(f"  L*k0/pi {L * wavenumber(heavier(V0), V0) / np.pi:.3f}, "
      f"count {count_bent}")
print("  level shifts (eV):", *[f"{s:.4f}" for s in bent - exact])

# Neglected: electric field; tilt inside the well, flat outside, then the
# tunnelling exponent of the triangular barrier on the low side. WKB needs an
# exponent well above 1, so here exp(-exponent) is no reliable escape factor.
field = 0.05                       # MV/cm
slope = field * 0.1                # eV/nm
slices = 240
step = L / slices
centres = (np.arange(slices) + 0.5) * step - L / 2
low_side = V0 - slope * L / 2
tilted = ([(60.0, mb, V0 + slope * L / 2)]
          + [(step, mw, -slope * z) for z in centres]
          + [(60.0, mb, low_side)])
in_field = grid_levels(tilted, step, low_side)
height = low_side - in_field[-1]
exponent = 4 / 3 * wavenumber(mb, height) * height / slope
print(f"Field {field:.2f} MV/cm: drop across well {slope * L:.3f} eV")
print(f"  levels below low-side edge {len(in_field)}, "
      f"highest {in_field[-1]:.4f} eV")
print(f"  barrier left {height:.4f} eV, WKB exponent {exponent:.2f}, "
      f"exp(-exponent) {np.exp(-exponent):.2g}")

# Neglected: a second well behind a thin barrier
thin = 10.0
pair = [(60.0, mb, V0), (L, mw, 0.0), (thin, mb, V0), (L, mw, 0.0),
        (60.0, mb, V0)]
split_coarse = np.diff(grid_levels(pair, 0.1, V0)[2 * N - 2:2 * N])[0]
split_fine = np.diff(grid_levels(pair, 0.05, V0)[2 * N - 2:2 * N])[0]
assert abs(split_fine - split_coarse) < 0.02 * split_fine
print(f"Neighbour behind {thin:.0f} nm: top-level splitting "
      f"{split_fine:.5f} eV")
print(f"  grid halving shift {abs(split_fine - split_coarse):.1e} eV")

# Neglected: temperature of use
thermal = const.k * 300 / const.e
print(f"kT at 300 K {thermal:.4f} eV; top binding/kT "
      f"{(V0 - exact[-1]) / thermal:.2f}")
print(f"Depth lost at in-plane energy kT: {thermal * (1 - mw / mb):.4f} eV")
print("PASS")
```

Running it gives:

```
Width 12.0 nm, depth 0.240 eV
Well mass 0.067, barrier mass 0.092 (electron masses)
k at E=V0: 0.6497 1/nm; theta 3.8979
L*k0/pi 2.4815; bound states 3
Threshold spacing 4.836 nm = 48.36 angstrom
Threshold widths (nm): 4.84 9.67 14.51
Depth range giving 3 states: 0.1559 to 0.3508 eV
n=1: u 1.2064, E 0.0230 eV, binding 0.2170 eV, kappa 0.724 1/nm
n=2: u 2.4002, E 0.0910 eV, binding 0.1490 eV, kappa 0.600 1/nm
n=3: u 3.5247, E 0.1962 eV, binding 0.0438 eV, kappa 0.325 1/nm
Grid halving shift, max 1.7e-05 eV
Fine grid minus phase equation, max 5.6e-06 eV
Barrier mass; grid count; levels (eV)
0.030; 3; 0.0280 0.1069 0.2106
0.067; 3; 0.0245 0.0955 0.2003
0.092; 3; 0.0230 0.0910 0.1962
0.200; 3; 0.0191 0.0803 0.1870
1.000; 3; 0.0116 0.0621 0.1723
Only width 9 nm changed: grid count 2
Only depth 0.15 eV changed: grid count 2
Only well mass 0.04 changed: grid count 2
Random wells matching the count rule: 25
Flat-tail state: max distance from V0 1.7e-06 eV
In-plane energy that removes the top state (constant masses): 0.309 eV
Count at 1.2 times that energy: 2; with mb=mw: 3
Nonparabolic, gap 1.4 eV: mass at V0 0.0785
  L*k0/pi 2.686, count 3
  level shifts (eV): -0.0002 -0.0033 -0.0138
Field 0.05 MV/cm: drop across well 0.060 eV
  levels below low-side edge 3, highest 0.1951 eV
  barrier left 0.0149 eV, WKB exponent 0.76, exp(-exponent) 0.47
Neighbour behind 10 nm: top-level splitting 0.00195 eV
  grid halving shift 7.2e-07 eV
kT at 300 K 0.0259 eV; top binding/kT 1.69
Depth lost at in-plane energy kT: 0.0070 eV
PASS
```
